# Group delay of a lossy all-pass ring across critical coupling: test program

```python
"""
Group delay of a lossy all-pass ring resonator (one ring, one bus).
Result under test, at resonance:
    tau0 = T a (1 - t^2) / ((a - t)(1 - a t)),
positive for a > t (overcoupled), negative for a < t (undercoupled).
  a   : field factor of one round trip      T : round-trip group time
  t   : real self-coupling of the coupler   kappa^2 = 1 - t^2
  phi : round-trip phase, d(phi)/d(omega) = T; time factor exp(-i omega t)
The delay is obtained independently by solving the coupler equations and
differencing the phase, and by adding the echoes of a pulse in time.
"""
import numpy as np
from scipy.constants import c
from scipy.optimize import brentq


def solve_ring(phi, a, t, r=0.0, sigma=1.0):
    """Bus output and circulating field for unit input.
    r: field reflection of a point scatterer in the ring;
    sigma: field factor for excess loss of the coupler."""
    kappa = np.sqrt(1 - t**2)
    s = np.sqrt(1 - r**2)
    z = a * np.exp(1j * phi)
    matrix = np.array([[1 - sigma * t * z * s, -sigma * t * z * 1j * r],
                       [-sigma * t * z * 1j * r, 1 - sigma * t * z * s]])
    p, q = np.linalg.solve(matrix, np.array([1j * kappa * sigma, 0]))
    returning = z * (s * p + 1j * r * q)
    return sigma * (t + 1j * kappa * returning), p


def numerical_delay(phi, a, t, r=0.0, sigma=1.0, slope_a=0.0, slope_t=0.0):
    """Delay in units of T from a central difference of the phase."""
    h = 1e-5
    up = solve_ring(phi + h, a + slope_a * h, t + slope_t * h, r, sigma)[0]
    down = solve_ring(phi - h, a - slope_a * h, t - slope_t * h, r, sigma)[0]
    return np.angle(up * np.conj(down)) / (2 * h)


def resonance_delay(a, t):
    return a * (1 - t**2) / ((a - t) * (1 - a * t))


def general_delay(phi, a, t):
    z = a * np.exp(1j * phi)
    top = a * (1 - t**2) * (a * (1 + t**2) - t * (1 + a**2) * np.cos(phi))
    return top / (abs(z - t)**2 * abs(1 - t * z)**2)


def transfer(phi, a, t):
    z = a * np.exp(1j * phi)
    return (t - z) / (1 - t * z)


def echo_weights(a, t, count=2500):
    m = np.arange(1, count)
    return np.concatenate(([t], -(1 - t**2) * t**(m - 1.0) * a**m))


def pulse_output(times, width, a, t, round_trip):
    """Sum of delayed Gaussian echoes; width is the intensity FWHM."""
    field = np.zeros_like(times)
    for m, weight in enumerate(echo_weights(a, t)):
        field += weight * np.exp(-2 * np.log(2)
                                 * ((times - m * round_trip) / width)**2)
    return field


def pulse_peak(width, a, t, round_trip):
    times = np.linspace(-width, width, 4001)
    size = np.abs(pulse_output(times, width, a, t, round_trip))
    k = int(np.argmax(size))
    left, mid, right = np.log(size[k - 1:k + 2])
    shift = 0.5 * (left - right) / (left - 2 * mid + right)
    return times[k] + shift * (times[1] - times[0])


# ---- worked example: doped-silica ring, rough typical values ----
wavelength = 1550e-9
radius = 2e-3
group_index = 1.47
loss_db_cm = 0.1
length = 2 * np.pi * radius
T_ns = group_index * length / c * 1e9
fsr_ghz = 1 / T_ns
a_ring = 10**(-loss_db_cm * length * 100 / 20)
cases = {"over": np.sqrt(1 - 0.10), "under": np.sqrt(1 - 0.01)}

# ---- tests of the response and delay formulas ----
pairs = [(0.9, 0.5), (0.5, 0.9), (0.97, 0.93), (0.3, 0.2), (0.8, 0.85),
         (1.0, 0.9)] + [(a_ring, t) for t in cases.values()]
for a, t in pairs:
    exact = resonance_delay(a, t)
    assert np.isclose(numerical_delay(0.0, a, t), exact, rtol=1e-5)
    assert (numerical_delay(0.0, a, t) > 0) == (a > t)
    for phi in (0.01, 0.3, 2.0):
        assert np.isclose(solve_ring(phi, a, t)[0], transfer(phi, a, t))
        assert np.isclose(numerical_delay(phi, a, t),
                          general_delay(phi, a, t), rtol=1e-5, atol=1e-7)
    weights = echo_weights(a, t)
    order = np.arange(len(weights))
    assert np.isclose(order @ weights / weights.sum(), exact, rtol=1e-8)
    assert order @ weights < 0
    assert np.isclose(weights @ np.exp(0.3j * order), solve_ring(0.3, a, t)[0])
assert np.isclose(numerical_delay(0, 1.0, 0.9), 1.9 / 0.1, rtol=1e-5)

# Slopes of loss and real coupling do not alter the resonance delay.
for a, t in [(0.9, 0.6), (0.6, 0.9)]:
    sloped = numerical_delay(0, a, t, slope_a=0.3, slope_t=-0.2)
    assert np.isclose(sloped, resonance_delay(a, t), rtol=1e-5)

# Coupler loss and backscattering, against the full network.
for a, t in [(0.95, 0.9), (0.9, 0.95)]:
    assert np.isclose(numerical_delay(0, a, t, sigma=0.99),
                      resonance_delay(0.99 * a, t), rtol=1e-5)
    rho = np.arcsin(0.02)
    mean = 0.5 * (transfer(0.01 + rho, a, t) + transfer(0.01 - rho, a, t))
    assert np.isclose(solve_ring(0.01, a, t, r=0.02)[0], mean)

# Sign over the whole spectrum, zero crossing, and phase winding.
t_over, t_under = cases["over"], cases["under"]
scan = np.linspace(-np.pi, np.pi, 401)
assert min(numerical_delay(x, a_ring, t_over) for x in scan) > 0
phi_zero = np.arccos(a_ring * (1 + t_under**2) / (t_under * (1 + a_ring**2)))
root = brentq(lambda x: numerical_delay(x, a_ring, t_under), 0.0, 0.5)
assert np.isclose(root, phi_zero, rtol=1e-5)
for x in scan:
    if abs(abs(x) - phi_zero) > 1e-4:
        assert (numerical_delay(x, a_ring, t_under) < 0) == (abs(x) < phi_zero)
winding = {}
fine = np.linspace(-np.pi, np.pi, 8001)
for name, t in cases.items():
    phase = np.unwrap([np.angle(solve_ring(x, a_ring, t)[0]) for x in fine])
    winding[name] = (phase[-1] - phase[0]) / (2 * np.pi)
assert abs(winding["over"] - 1) < 1e-8 and abs(winding["under"]) < 1e-8

# Gaussian peaks approach the group delay as the inverse square of duration.
peaks = {}
for name, t in cases.items():
    target = T_ns * resonance_delay(a_ring, t)
    peaks[name] = [pulse_peak(w, a_ring, t, T_ns) for w in (80.0, 320.0)]
    errors = [abs(p - target) for p in peaks[name]]
    assert errors[1] < 0.01 * abs(target)
    assert 8 < errors[0] / errors[1] < 30

# Leading side of the advanced pulse stays between its two bounds.
early = np.linspace(-160, 0, 801)
envelope = np.exp(-2 * np.log(2) * (early / 80.0)**2)
advanced = pulse_output(early, 80.0, a_ring, t_under, T_ns)
h_under = abs(solve_ring(0, a_ring, t_under)[0])
assert np.all(advanced <= t_under * envelope + 1e-14)
assert np.all(advanced >= h_under * envelope - 1e-14)

# ---- printed example ----
print(f"Wavelength: {wavelength*1e9:.0f} nm; radius: {radius*1e3:.1f} mm")
print(f"Group index (rough): {group_index:.2f}")
print(f"Waveguide loss (rough): {loss_db_cm:.2f} dB/cm")
print(f"Ring length: {length*1e3:.3f} mm")
print(f"Round-trip time T: {T_ns*1e3:.3f} ps")
print(f"Free spectral range: {fsr_ghz:.3f} GHz")
print(f"Round-trip field factor a: {a_ring:.6f}")
print(f"Critical kappa^2: {1-a_ring**2:.5f}")
for name, t in cases.items():
    h0 = solve_ring(0, a_ring, t)[0].real
    ratio = resonance_delay(a_ring, t)
    print(f"[{name}] kappa^2: {1-t**2:.3f}; t: {t:.6f}")
    print(f"[{name}] a-t: {a_ring-t:.6f}; 1-at: {1-a_ring*t:.6f}")
    print(f"[{name}] H0: {h0:.4f}; power transmission: {h0**2:.4f}"
          f" = {10*np.log10(h0**2):.2f} dB")
    print(f"[{name}] tau0/T: {ratio:.3f}; tau0: {ratio*T_ns:.4f} ns")
    print(f"[{name}] tau0/T from phase difference: "
          f"{numerical_delay(0, a_ring, t):.3f}")
    print(f"[{name}] phase winding per FSR / 2 pi: {abs(winding[name]):.3f}")
    print(f"[{name}] peak shift, 80 ns pulse: {peaks[name][0]:.4f} ns;"
          f" 320 ns pulse: {peaks[name][1]:.4f} ns")
zero_mhz = phi_zero / (2 * np.pi) * fsr_ghz * 1e3
print(f"[under] zero-delay phase: {phi_zero:.5f} rad = {zero_mhz:.2f} MHz")

# Neglected effects; material values are rough typical ones.
dn_dT = 1e-5
drift_mhz_mk = c / wavelength * dn_dT / group_index * 1e-9
print(f"Thermo-optic coefficient (rough): {dn_dT:.1e} 1/K")
print(f"Resonance drift: {drift_mhz_mk:.3f} MHz/mK")
print(f"[under] drift to zero delay: {zero_mhz/drift_mhz_mk:.1f} mK")
for mk in (1, 10, 50):
    phi = 2 * np.pi * mk * drift_mhz_mk * 1e-3 / fsr_ghz
    d = [T_ns * numerical_delay(phi, a_ring, t) for t in cases.values()]
    print(f"Delay after {mk} mK drift: over {d[0]:.3f}, under {d[1]:.3f} ns")
excess_db = 0.02
sig = 10**(-excess_db / 20)
d = [T_ns * numerical_delay(0, a_ring, t, sigma=sig) for t in cases.values()]
print(f"Delay with {excess_db} dB coupler loss (rough): over {d[0]:.3f},"
      f" under {d[1]:.3f} ns")
for R in (1e-6, 1e-5):
    d = [T_ns * numerical_delay(0, a_ring, t, r=np.sqrt(R))
         for t in cases.values()]
    print(f"Delay with backscattered power {R:.0e} per trip (rough):"
          f" over {d[0]:.3f}, under {d[1]:.3f} ns")
stray = 0.01
off_power = abs(solve_ring(np.pi, a_ring, t_under)[0])**2
share = stray * off_power / (stray * off_power + (1 - stray) * h_under**2)
print(f"[under] output share of {100*stray:.0f} % input in the other,"
      f" off-resonant polarization: {100*share:.2f} %")
power = 1e-5
oxide, conductivity = 15e-6, 1.4
resistance = oxide / (conductivity * oxide * length)
heating = resistance * power * (1 - h_under**2)
print(f"Launched power: {power*1e6:.0f} uW")
print(f"Thermal resistance (rough, heated strip as wide as the"
      f" {oxide*1e6:.0f} um oxide is thick): {resistance:.1f} K/W")
print(f"[under] heating if all lost light is absorbed: {heating*1e3:.3f} mK")
n2, area = 2.6e-20, 20e-12
circulating = abs(solve_ring(0, a_ring, t_under)[1])**2 * power
kerr = 2 * np.pi * n2 * circulating / area * length / wavelength
print(f"Kerr index (rough): {n2*1e4:.1e} cm2/W; mode area (rough):"
      f" {area*1e12:.0f} um2")
print(f"[under] circulating power: {circulating*1e6:.1f} uW;"
      f" Kerr phase: {kerr:.2e} rad")
print("verified")
```

Running it gives:

```
Wavelength: 1550 nm; radius: 2.0 mm
Group index (rough): 1.47
Waveguide loss (rough): 0.10 dB/cm
Ring length: 12.566 mm
Round-trip time T: 61.618 ps
Free spectral range: 16.229 GHz
Round-trip field factor a: 0.985637
Critical kappa^2: 0.02852
[over] kappa^2: 0.100; t: 0.948683
[over] a-t: 0.036953; 1-at: 0.064943
[over] H0: -0.5690; power transmission: 0.3238 = -4.90 dB
[over] tau0/T: 41.071; tau0: 2.5307 ns
[over] tau0/T from phase difference: 41.071
[over] phase winding per FSR / 2 pi: 1.000
[over] peak shift, 80 ns pulse: 2.5285 ns; 320 ns pulse: 2.5305 ns
[under] kappa^2: 0.010; t: 0.994987
[under] a-t: -0.009351; 1-at: 0.019304
[under] H0: 0.4844; power transmission: 0.2346 = -6.30 dB
[under] tau0/T: -54.603; tau0: -3.3645 ns
[under] tau0/T from phase difference: -54.603
[under] phase winding per FSR / 2 pi: 0.000
[under] peak shift, 80 ns pulse: -3.2626 ns; 320 ns pulse: -3.3579 ns
[under] zero-delay phase: 0.01357 rad = 35.04 MHz
Thermo-optic coefficient (rough): 1.0e-05 1/K
Resonance drift: 1.316 MHz/mK
[under] drift to zero delay: 26.6 mK
Delay after 1 mK drift: over 2.530, under -3.348 ns
Delay after 10 mK drift: over 2.497, under -2.096 ns
Delay after 50 mK drift: over 1.919, under 0.379 ns
Delay with 0.02 dB coupler loss (rough): over 2.604, under -2.419 ns
Delay with backscattered power 1e-06 per trip (rough): over 2.531, under -3.329 ns
Delay with backscattered power 1e-05 per trip (rough): over 2.529, under -3.027 ns
[under] output share of 1 % input in the other, off-resonant polarization: 4.13 %
Launched power: 10 uW
Thermal resistance (rough, heated strip as wide as the 15 um oxide is thick): 56.8 K/W
[under] heating if all lost light is absorbed: 0.435 mK
Kerr index (rough): 2.6e-16 cm2/W; mode area (rough): 20 um2
[under] circulating power: 268.4 uW; Kerr phase: 1.78e-08 rad
verified
```
